\section*{Thickness at which polarization in AlN drops its band gap}

\section{Definitions and conventions}

Consider a flat layer of AlN with thickness $t$, its bottom face at $z=0$ and its top face at $z=t$. The layer is much wider than it is thick. Its polarization in zero electric field is uniform and points along $+z$, with magnitude
\begin{equation}
P_0=0.08\ \mathrm{C/m^2}.
\end{equation}
This value is taken to fix the net charge on each face before the crystal responds to the resulting field. Any charge that belongs to the way the crystal is terminated at the face is already counted in it.

The electrostatic potential is $\phi(z)$, the field is $E=-d\phi/dz$, and the potential drop is defined as top minus bottom,
\begin{equation}
V=\phi(t)-\phi(0)=-\int_0^t E\,dz .
\label{drop}
\end{equation}
The elementary charge $e$ is positive, so an electron has potential energy $-e\phi$. The band gap is $E_g$, and the thickness sought, $t^*$, is the one at which $eV=E_g$. For a gap given in electronvolts, the required drop in volts is the same number.

The word ``unscreened'' needs a definition. Here it means that no mobile carriers, adsorbed ions or electrode charges compensate the polarization. It does not mean that the crystal is rigid. Its bound electrons and its ions shift in the field, and this dielectric response is part of the material. It is described by the static relative permittivity $\varepsilon_r=1+\chi$, where $\chi$ is the susceptibility. For AlN the rough values $E_g\approx 6$ eV and $\varepsilon_r\approx 9$ are used. Volts, nanometres and coulombs per square metre suit the problem better than atomic units.

\section{Back-of-envelope argument}

The layer resembles a charged capacitor. Its faces carry a charge per area $P_0$, which corresponds to about one elementary charge for every two square nanometres. In a capacitor filled with a dielectric the field is the charge per area divided by $\varepsilon_0\varepsilon_r$:
\begin{equation}
|E|\approx\frac{0.08\ \mathrm{C/m^2}}{9\times 8.85\times10^{-12}\ \mathrm{F/m}}
\approx 10^{9}\ \mathrm{V/m}=1\ \mathrm{V/nm}.
\end{equation}
A drop of 6 V then needs about 6 nm.

The argument leaves three points open. It assumes that polarization acts as a face charge, it borrows the factor $\varepsilon_r$ from a capacitor whose charge is free, and it does not say what happens in the layer once the drop reaches the gap.

\section{Controlled derivation}

\subsection{From polarization to face charge}

Polarization is dipole moment per volume. To see what charge it implies, take a block of uniform charge density $-\rho$ filling $0<z<t$, and an equal block of density $+\rho$ displaced upward by a small distance $d$, so that it fills $d<z<t+d$. A column of area $A$ contains the charge $\rho A t$ of each sign, displaced by $d$. Its dipole moment is $\rho A t d$, and division by the volume $At$ gives
\begin{equation}
P=\rho d .
\end{equation}
The two densities cancel where the blocks overlap. What remains is a layer of thickness $d$ with density $+\rho$ at the top and one with density $-\rho$ at the bottom. Their charges per area are $+\rho d=+P$ and $-\rho d=-P$.

The finite thickness of these charged layers does not change the drop. By Gauss's law the field goes linearly from $0$ to $-\rho d/\varepsilon_0$ across the bottom layer, stays constant over the distance $t-d$, and returns linearly to zero across the top layer. Each linear part contributes half its width, hence
\begin{equation}
V=\frac{\rho d}{\varepsilon_0}\left[\frac d2+(t-d)+\frac d2\right]
=\frac{\rho d\,t}{\varepsilon_0}=\frac{P t}{\varepsilon_0}.
\label{blocks}
\end{equation}
The faces may therefore be treated as thin sheets. A direct summation of the charge in two such blocks was tested against this result.

\subsection{Field between the faces}

For a wide sheet with charge per area $\sigma$, a flat Gaussian box of area $A$ enclosing a piece of the sheet has equal outward flux through its two sides. Thus $2|E|A=|\sigma| A/\varepsilon_0$, and the field has magnitude $|\sigma|/(2\varepsilon_0)$ on either side. It points away from a positive sheet and toward a negative one.

Inside the layer, the positive top sheet and the negative bottom sheet both give a downward field. Above the layer their contributions are opposite, and so they are below it. With $\sigma=P$ this gives
\begin{equation}
E_{\rm inside}=-\frac{P}{2\varepsilon_0}-\frac{P}{2\varepsilon_0}=-\frac{P}{\varepsilon_0},
\qquad E_{\rm outside}=0 .
\label{field}
\end{equation}
The field is opposed to the polarization. Equation \eqref{drop} then gives $V=Pt/\varepsilon_0>0$, so the top face is at the higher potential. In these expressions $P$ is the total polarization in the presence of the field, which is not yet known.

\subsection{Dielectric response}

Write $P=P_0+p$, where $p$ is the part induced by the field. In linear response $p=\varepsilon_0\chi E$. Inserting this in \eqref{field} and collecting the terms in $E$,
\begin{align}
\varepsilon_0E&=-P_0-\varepsilon_0\chi E,\\
\varepsilon_0(1+\chi)E&=-P_0,\\
E&=-\frac{P_0}{\varepsilon_0\varepsilon_r}.
\label{screenedfield}
\end{align}
The total polarization follows from $P=-\varepsilon_0E$:
\begin{equation}
P=\frac{P_0}{\varepsilon_r}.
\label{netP}
\end{equation}
The crystal's response removes most of the face charge. This is why the factor $\varepsilon_r$ appears even though the original charge is bound and not free.

The same result follows from an energy argument, which will be needed again below. The field stores the energy per volume $\varepsilon_0E^2/2=(P_0+p)^2/(2\varepsilon_0)$. Creating the induced polarization costs $p^2/(2\varepsilon_0\chi)$ per volume. This form is the right one because, in a given field, minimizing $p^2/(2\varepsilon_0\chi)-pE$ returns $p=\varepsilon_0\chi E$. The sum is
\begin{equation}
u(p)=\frac{(P_0+p)^2}{2\varepsilon_0}+\frac{p^2}{2\varepsilon_0\chi}.
\label{energy}
\end{equation}
Setting its derivative to zero and multiplying by $\varepsilon_0$,
\begin{equation}
P_0+p+\frac p\chi=0
\quad\Longrightarrow\quad
p=-\frac{\chi}{1+\chi}P_0,
\qquad P_0+p=\frac{P_0}{1+\chi},
\end{equation}
in agreement with \eqref{netP}. The second derivative is positive, so this is a minimum. Its energy is
\begin{equation}
u_{\min}=\frac{P_0^2}{2\varepsilon_0\varepsilon_r^2}
+\frac{\chi P_0^2}{2\varepsilon_0\varepsilon_r^2}
=\frac{(1+\chi)P_0^2}{2\varepsilon_0\varepsilon_r^2}
=\frac{P_0^2}{2\varepsilon_0\varepsilon_r}.
\label{umin}
\end{equation}
A numerical minimization of \eqref{energy} was tested against \eqref{netP}.

\subsection{The critical thickness}

The field \eqref{screenedfield} does not depend on $t$, so the drop grows in proportion to the thickness:
\begin{equation}
V(t)=\frac{P_0t}{\varepsilon_0\varepsilon_r}.
\label{Vt}
\end{equation}
Setting $eV(t^*)=E_g$ and solving for the thickness,
\begin{equation}
t^*=\frac{\varepsilon_0\varepsilon_rE_g}{eP_0}.
\label{tstar}
\end{equation}
A larger gap requires a thicker layer. So does a larger permittivity, because it weakens the field. A larger polarization makes the critical layer thinner.

For AlN the net face charge, the field and the thickness are
\begin{align}
\frac{P_0}{\varepsilon_r}&=\frac{0.08}{9}\ \mathrm{C/m^2}=0.0089\ \mathrm{C/m^2},\\
|E|&=\frac{0.0089\ \mathrm{C/m^2}}{8.854\times10^{-12}\ \mathrm{F/m}}
\approx1.0\times10^{9}\ \mathrm{V/m}=1.0\ \mathrm{V/nm},\\
t^*&=\frac{6\ \mathrm{V}}{1.0\ \mathrm{V/nm}}\approx 6\ \mathrm{nm}
\quad(\text{about }110\text{ bohr}).
\end{align}

\section{What happens at and beyond this thickness}

\subsection{Energy cost of moving an electron}

An electron has the potential energy $-e\phi$, so both band edges lie lower at the top face than at the bottom face by $eV$. Take an electron from the valence-band edge at the bottom and place it at the conduction-band edge at the top. Without a field this costs $E_g$. With the field it costs
\begin{equation}
\Delta=E_g-eV .
\label{cost}
\end{equation}
The cost vanishes at $t=t^*$. If carriers can sit at the band edges right at the faces, the layer can begin at this thickness to supply its own compensating charge: electrons at the positive top face and holes at the negative bottom face.

\subsection{Thicker layers}

Let a charge per area $s\ge0$ be transferred in this way, so that the top face receives $-s$ and the bottom face $+s$. The source of the field is reduced from $P_0$ to $P_0-s$. Replacing $P_0$ by $P_0-s$ in \eqref{umin}, multiplying by $t$, and adding the gap energy of the $s/e$ transferred electrons per area gives the energy per area
\begin{equation}
U(s)=\frac{t\,(P_0-s)^2}{2\varepsilon_0\varepsilon_r}+\frac{E_g}{e}\,s,
\qquad
\frac{dU}{ds}=-\frac{t\,(P_0-s)}{\varepsilon_0\varepsilon_r}+\frac{E_g}{e}.
\end{equation}
At $s=0$ the derivative is $(E_g-eV)/e$, with $V$ from \eqref{Vt}, and it increases with $s$. If $t<t^*$ it is positive for every $s\ge0$, so the lowest energy is at $s=0$ and no charge moves. If $t>t^*$ it starts negative and passes through zero at
\begin{equation}
s=P_0-\frac{\varepsilon_0\varepsilon_rE_g}{e\,t}
=P_0\left(1-\frac{t^*}{t}\right).
\label{transfer}
\end{equation}
The drop that remains is
\begin{equation}
\frac{t\,(P_0-s)}{\varepsilon_0\varepsilon_r}
=\frac{P_0t^*}{\varepsilon_0\varepsilon_r}=\frac{E_g}{e}.
\end{equation}
In this model, then, the equilibrium drop rises linearly up to $t^*$ and stays at the gap for thicker layers, while the field falls as $1/t$.

At $t=2t^*$, about 12 nm, equation \eqref{transfer} gives $s=P_0/2$. With 0.50 elementary charges per square nanometre in $P_0$, this is 0.25 electrons per square nanometre at the top face and as many holes at the bottom. These numbers assume that all carriers sit at the band edges right at the faces, which is an idealization. At this density the Pauli principle alone fills the electron states up to $\pi\hbar^2n/m\approx0.2$ eV for a mass of 0.3 electron masses. With filling and hard-wall confinement treated self-consistently, and hole masses assumed to be 3 along $z$ and 1 in the plane, the transferred fraction at $2t^*$ is about 0.4 and the drop is near 7.8 V. The confinement energy discussed at the end adds to the cost of transfer, so that less charge moves and the remaining drop can exceed the gap. A numerical minimization over both $p$ and $s$ was tested on either side of the threshold. It gives no transfer at $0.9\,t^*$ and a transferred fraction of 0.091 at $1.1\,t^*$, which is $1-1/1.1$.

This is a statement about equilibrium. How quickly the charge crosses the layer is a separate question, and a layer that has not reached equilibrium may hold a larger drop.

\subsection{Partial compensation from outside}

Suppose instead that adsorbed ions or electrodes supply charge that compensates a fraction $f$ of $P_0$ on each face. The source of the field becomes $(1-f)P_0$, and \eqref{tstar} changes to
\begin{equation}
t^*_f=\frac{t^*}{1-f},\qquad 0\le f<1 .
\end{equation}
Compensating half the polarization doubles the critical thickness. As $f\to1$ the thickness grows without limit, because a fully compensated layer has no internal field. The estimate of 6 nm therefore belongs to faces whose net charge is set by $P_0$, with no further compensation from outside. A clean face does not automatically meet this condition: an unreconstructed cut through the crystal can carry a much larger charge.

\section{Comparison and reliability}

\subsection{The short argument and the derivation}

Both routes give 6 nm. The capacitor picture works because bound and free face charges enter Gauss's law in the same way, and the crystal responds to the field of either.

If ``unscreened'' were read as the absence of any dielectric response, $\varepsilon_r$ would be replaced by 1. The field would be 9.0 V/nm and the thickness 0.66 nm, smaller by the factor $\varepsilon_r=9$. That reading describes a crystal whose electrons and ions are held fixed while a very large field acts on them. It does not describe AlN in equilibrium.

\subsection{Finite width}

The sheets were taken as infinitely wide. To see what this neglects, replace them by discs of radius $R$ with uniform charges $\pm\sigma$ per area. On the axis, at distance $z$ from a disc of charge $+\sigma$, summing over rings of radius $r$ gives
\begin{equation}
\phi=\frac{\sigma}{2\varepsilon_0}\int_0^R\frac{r\,dr}{\sqrt{r^2+z^2}}
=\frac{\sigma}{2\varepsilon_0}\left(\sqrt{R^2+z^2}-z\right).
\end{equation}
The centre of the top disc has the potential $\sigma R/(2\varepsilon_0)$ from its own charge, minus the expression above at $z=t$ from the bottom disc. The centre of the bottom disc has the opposite potential. The drop is twice the potential at the top, and for $t\ll R$ the root is $\sqrt{R^2+t^2}\approx R+t^2/(2R)$:
\begin{equation}
V=\frac{\sigma}{\varepsilon_0}\left(R+t-\sqrt{R^2+t^2}\right)
\approx\frac{\sigma t}{\varepsilon_0}\left(1-\frac{t}{2R}\right).
\end{equation}
For $R=10\,000$ nm and $t=6$ nm the relative correction is $3\times10^{-4}$. The face charge is held fixed here. If the crystal also responds to the slightly weaker field, the correction is smaller still. Integrating Coulomb's law over such discs, with $\sigma$ taken from the numerical energy minimum, and searching for the thickness at which the drop is 6 V gives 5.978 nm. Formula \eqref{tstar} gives 5.98 nm. The agreement was tested to one part in a thousand. It checks the electrostatics and says nothing about the accuracy of the material values.

\subsection{Rough inputs}

Since $t^*\propto\varepsilon_rE_g/P_0$, a relative change in the gap or the permittivity passes unchanged to the thickness. Lowering both inputs, to 5.5 eV and 8.5, gives 5.2 nm. Raising both, to 6.5 eV and 9.5, gives 6.8 nm. These values show the sensitivity and are not strict bounds. The permittivity needed is the static one along the polar axis with the layer free to strain in that direction. AlN is piezoelectric, and this strain adds $e_{33}^2/(\varepsilon_0C_{33})\approx0.7$ to a clamped value, for $e_{33}\approx1.5\ \mathrm{C/m^2}$ and $C_{33}\approx375$ GPa. A clamped value of 9 would then give 6.4 nm, and a clamped value near 10 about 7 nm. A polarization larger by 10\% would reduce the thickness by about 9\%. One significant figure is what the estimate supports.

\subsection{Conditions on the model}

The linear relation $p=\varepsilon_0\chi E$ has been assumed at a field of 1 V/nm. If the response weakens at such fields, the actual field is larger and the critical thickness smaller than estimated. If it strengthens, the opposite holds. A uniform permittivity up to the faces is also an assumption, and it becomes less safe as the layer gets thinner. Moreover, 1 V/nm is 10 MV/cm, which is of the order of the breakdown field of AlN. The bulk breakdown field does not apply directly to so thin a layer. For $t<t^*$ a carrier gains less than $E_g$ from the field, which is too little for impact ionization, and band-to-band tunnelling has no empty final states. A real layer can still leak earlier through defects or surface states, and the comparison shows that the field is extreme for the material.

The thickness at which charge transfer starts can differ from the thickness at which the drop equals the gap. Suppose that the top face has empty surface states at an energy $\delta$ below the conduction-band edge. An electron can go there at a cost lower by $\delta$. On the other hand, electrons and holes confined in the layer cannot sit exactly at the band edges at the faces. Each has positive kinetic energy, and its potential energy rises away from its face. Let $K$ be the total of these confinement energies for the carriers involved. The cost \eqref{cost} becomes $E_g-\delta+K-eV$, and it vanishes at
\begin{equation}
t_{\rm on}=\frac{\varepsilon_0\varepsilon_r\,(E_g-\delta+K)}{eP_0}
=t^*\left(1+\frac{K-\delta}{E_g}\right).
\end{equation}
Surface states bring the onset to thinner layers, and confinement moves it to thicker ones. The shift from confinement need not be small. For a hard wall at the face and an effective mass of 0.3 electron masses, the electron alone contributes about 1.2 eV to $K$ at 1 V/nm, which moves the onset by about 1.2 nm. A hard wall gives an upper value: with a finite step of 1 to 4 eV to vacuum the electron's share falls to 0.7 to 0.9 eV. The hole adds its own share, about 0.5 eV at a hard wall even for a mass of 3 electron masses. Neither changes the electrostatic estimate \eqref{tstar}, provided that no charge has moved before the drop reaches the gap. If surface states start the transfer earlier, the drop no longer follows \eqref{Vt} up to $t^*$, and the layer may then not reach a drop of $E_g/e$ at that thickness.

The values used here and the results of the checks are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS
zero-field polarization P0: 0.08 C/m^2
band gap of AlN (rough): 6 eV
static relative permittivity of AlN (rough): 9
vacuum permittivity: 8.8542e-12 F/m
elementary charge: 1.6022e-19 C
RESULTS
P0 as elementary charges per area: 0.499 nm^-2
net face charge after response: 0.00889 C/m^2
field in the layer: 1.004 V/nm
critical thickness: 5.98 nm
critical thickness: 113 bohr
lower value (gap 5.5 eV, eps_r 8.5): 5.2 nm
upper value (gap 6.5 eV, eps_r 9.5): 6.8 nm
WITHOUT DIELECTRIC RESPONSE (eps_r = 1)
field: 9.04 V/nm
thickness: 0.66 nm
INDEPENDENT NUMERICAL CHECKS
disc radius in Coulomb integration: 10000 nm
thickness from integration and root search: 5.978 nm
transferred fraction of P0 at 0.9 t_crit: 0.000
transferred fraction of P0 at 1.1 t_crit: 0.091
transferred fraction of P0 at 2 t_crit: 0.500
transferred electrons at 2 t_crit: 0.250 nm^-2
potential drop at 2 t_crit: 6.00 V
\end{verbatim}
